# Hydrogen capture resistance of interface traps under silicon dioxide: a program that tests the result

```python
"""Result under test: absorbing discs (radius a, areal density N) on a
reflecting interface resist diffusion like an oxide layer of thickness
L = 1/(4 a N).  Lengths are in nm; D is the diffusivity, t the oxide thickness,
c0 the hydrogen concentration at the top of the oxide.  Resistance times D is a
length.  Also sized: disc interaction, atomic hops, bonding barrier, leakage
into silicon, pairing into H2, relaxation, drift of protons, quantum spread."""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron, csc_matrix
from scipy.sparse.linalg import splu
from scipy.special import j0, j1, erfc, ive

a = 0.3                        # disc radius, nm
N = 1e12 * 1e-14               # trap density, nm^-2
t = 100.0                      # oxide thickness, nm
D = 1e-8 * 1e14                # diffusivity, nm^2/s
c0 = 1e14 * 1e-21              # top concentration, nm^-3
hop = 0.4                      # hop length, nm
pair_radius = 0.3              # H + H capture radius, nm
T = 300.0                      # temperature, K
field = 1e8                    # 1 MV/cm in V/m
L = 1 / (4 * a * N)

# --- One disc: Laplace equation, flux density and total flux ---
mp.mp.dps = 30


def disc_profile(rho, z):
    """Concentration over its far value, disc radius 1."""
    s = rho**2 + z**2 - 1
    xi = mp.sqrt((s + mp.sqrt(s**2 + 4 * z**2)) / 2)
    return 2 / mp.pi * mp.atan(xi)


for rho, z in [(mp.mpf('0.6'), mp.mpf('0.5')), (mp.mpf('1.7'), mp.mpf('0.3'))]:
    laplacian = (mp.diff(disc_profile, (rho, z), (2, 0))
                 + mp.diff(disc_profile, (rho, z), (1, 0)) / rho
                 + mp.diff(disc_profile, (rho, z), (0, 2)))
    assert abs(laplacian) < 1e-7
small = mp.mpf('1e-9')
for rho in (mp.mpf('0.2'), mp.mpf('0.8')):
    slope = disc_profile(rho, small) / small
    assert abs(slope - 2 / (mp.pi * mp.sqrt(1 - rho**2))) < 1e-6
# no flux through the plane outside the disc
assert abs(disc_profile(mp.mpf(2), small) - disc_profile(mp.mpf(2), 0)) / small < 1e-6


def hemisphere_flux(theta):
    radial = mp.diff(lambda r: disc_profile(r * mp.sin(theta), r * mp.cos(theta)), 2)
    return 2 * mp.pi * 4 * radial * mp.sin(theta)


disc_factor = float(mp.quad(hemisphere_flux, [0, mp.pi / 2]))
assert abs(disc_factor - 4) < 1e-6

# --- Disc in a reflecting cylinder: flux on the disc is unknown ---
count = np.arange(1, 40001)
beta = (count + 0.25) * np.pi
bessel_zeros = beta - 3 / (8 * beta) + 3 / (128 * beta**3)
for _ in range(3):
    bessel_zeros -= j1(bessel_zeros) / (j0(bessel_zeros) - j1(bessel_zeros) / bessel_zeros)


def cylinder_access(cell_radius, thickness, rings=20):
    """Total resistance length of the cell minus the oxide thickness."""
    edges = a * np.sin(np.linspace(0, np.pi / 2, rings + 1))
    k = bessel_zeros / cell_radius
    moments = np.diff(edges[:, None] * j1(edges[:, None] * k) / k, axis=0)
    areas = np.diff(edges**2) / 2
    weight = 2 / (cell_radius**2 * j0(bessel_zeros)**2) * np.tanh(k * thickness) / k
    matrix = (moments * weight) @ moments.T
    matrix += thickness * 2 / cell_radius**2 * np.outer(areas, areas)
    density = np.linalg.solve(matrix, areas)
    mean_flux = 2 / cell_radius**2 * areas @ density
    return 1 / mean_flux - thickness


cell_radius = 1 / np.sqrt(np.pi * N)
access_thick = cylinder_access(cell_radius, t)
access_thin = cylinder_access(cell_radius, 2.0)
wide = cylinder_access(2 * cell_radius, t) / (np.pi * 4 * cell_radius**2)
near = access_thick / (np.pi * cell_radius**2)
isolated_resistance = 2 * wide - near      # removes the 1/radius cell correction
assert abs(isolated_resistance * 4 * a - 1) < 0.005


# --- Many interacting discs in a periodic square of side S ---
def array_length(points, S):
    M = len(points)
    alpha = 7 / S
    n = np.arange(-9, 10)
    kx, ky = [2 * np.pi / S * g.ravel() for g in np.meshgrid(n, n)]
    k = np.hypot(kx, ky)
    keep = k > 0
    kx, ky, k = kx[keep], ky[keep], k[keep]
    phase = np.exp(1j * (np.outer(points[:, 0], kx) + np.outer(points[:, 1], ky)))
    green = ((phase * (erfc(k / (2 * alpha)) / k)) @ phase.conj().T).real / S**2
    green -= 1 / (alpha * np.sqrt(np.pi) * S**2)
    delta = points[:, None] - points[None]
    delta -= S * np.round(delta / S)
    r = np.hypot(delta[..., 0], delta[..., 1])
    np.fill_diagonal(r, 1.0)
    near_part = erfc(alpha * r) / (2 * np.pi * r)
    np.fill_diagonal(near_part, -alpha / np.pi**1.5)
    green += near_part
    captured = np.linalg.solve(green + np.eye(M) / (4 * a), np.ones(M))
    return S**2 / captured.sum()


spacing = 1 / np.sqrt(N)
L_square = array_length(np.zeros((1, 2)), spacing)
grid = np.array([[i, j] for i in range(5) for j in range(5)]) * spacing
assert abs(array_length(grid, 5 * spacing) - L_square) < 1e-3
assert abs(access_thick - L_square) < 0.5
square_coefficient = (L - L_square) / spacing

rng = np.random.default_rng(7)
side = 25 * spacing
samples = []
for _ in range(8):
    points = np.empty((0, 2))
    while len(points) < 625:
        trial = rng.random(2) * side
        gap = points - trial
        gap -= side * np.round(gap / side)
        if len(points) == 0 or np.hypot(gap[:, 0], gap[:, 1]).min() > 2 * a:
            points = np.vstack([points, trial])
    samples.append(array_length(points, side))
L_random = np.mean(samples)
L_random_error = np.std(samples, ddof=1) / np.sqrt(len(samples))
assert L_square < L_random < L and L_random > 0.95 * L


# --- One absorbing site on a half-space cubic lattice (hop length 1, D = 1) ---
def lattice_green(m):
    def f(s):
        return ive(0, 2 * s)**2 * ive(m, 2 * s)
    return quad(f, 0, 1)[0] + quad(lambda u: f(u**-2) * 2 * u**-3, 0, 1)[0]


G_site = lattice_green(0) + lattice_green(1)
n = 10
width, height = 2 * n + 1, n + 1


def chain(size, first):
    main = np.full(size, 2.0)
    main[0] = first
    return diags([-np.ones(size - 1), main, -np.ones(size - 1)], [-1, 0, 1])


Tx, Tz = chain(width, 2.0), chain(height, 1.0)
Ix, Iz = identity(width), identity(height)
box = csc_matrix(kron(kron(Tx, Ix), Iz) + kron(kron(Ix, Tx), Iz) + kron(kron(Ix, Ix), Tz))
site = (n * width + n) * height


def boundary_source(outer):
    """Terms supplied by prescribed values just outside the box."""
    x = np.arange(-n, n + 1)
    X, Y, Z = np.meshgrid(x, x, np.arange(height), indexing='ij')
    source = np.zeros(X.shape)
    source[0] += outer(X[0] - 1, Y[0], Z[0])
    source[-1] += outer(X[-1] + 1, Y[-1], Z[-1])
    source[:, 0] += outer(X[:, 0], Y[:, 0] - 1, Z[:, 0])
    source[:, -1] += outer(X[:, -1], Y[:, -1] + 1, Z[:, -1])
    source[:, :, -1] += outer(X[:, :, -1], Y[:, :, -1], Z[:, :, -1] + 1)
    return source.ravel()


rhs = boundary_source(lambda x, y, z: 1 / (2 * np.pi * np.sqrt(x**2 + y**2 + (z + 0.5)**2)))
rhs[site] += 1
assert abs(splu(box).solve(rhs)[site] - G_site) < 1e-3

uniform = boundary_source(lambda x, y, z: np.ones(x.shape))


def box_capture(w):
    sink = csc_matrix(([w], ([site], [site])), shape=box.shape)
    return w * splu(csc_matrix(box + sink)).solve(uniform)[site]


for w in (0.2, 3.0):
    assert abs(1 / box_capture(w) - 1 / box_capture(1e7) - 1 / w) < 1e-4


def site_length(h, hop_over_bond=0.0):
    return (G_site + hop_over_bond) / (N * h)


equivalent_radius = hop / (4 * G_site)
kT = const.k * T / const.e                 # eV
barrier_ratio = np.exp(0.1 / kT)

# --- Leakage into silicon from a chain of oxide sites ---
leak = hop / L
links = 50
chain_matrix = np.diag(np.full(links, 2.0))
chain_matrix -= np.diag(np.ones(links - 1), 1) + np.diag(np.ones(links - 1), -1)
chain_matrix[0, 0] = 1 + leak
load = np.zeros(links)
load[-1] = 1.0
leak_flux = leak * np.linalg.solve(chain_matrix, load)[0]
assert abs((1 / leak_flux - links) * hop - L) < 1e-6

# --- Pairing into H2 inside the oxide ---
kappa = 8 * np.pi * pair_radius * c0       # nm^-2
z = np.linspace(0, t, 101)
start = np.vstack([(L + z) / (L + t), np.full(z.size, 1 / (L + t))])
solution = solve_bvp(lambda z, u: np.vstack([u[1], kappa * u[0]**2]),
                     lambda low, top: np.array([low[1] - low[0] / L, top[0] - 1]),
                     z, start, tol=1e-9, max_nodes=20000)
assert solution.success
pair_loss = 1 - solution.sol(0)[1] * (L + t)
first_order = kappa * quad(lambda s: ((L + s) / (L + t))**2 * (t - s), 0, t)[0]
assert abs(pair_loss / first_order - 1) < 0.05

# --- Relaxation of the oxide against the time per capture ---
cells = 800
h = t / cells
main = np.full(cells, 2 / h**2)
main[0] = 1 / h**2 + 1 / (h * (L + h / 2))
main[-1] = 1 / h**2 + 2 / h**2
lowest = eigh_tridiagonal(main, np.full(cells - 1, -1 / h**2), select='i',
                          select_range=(0, 0))[0][0]
root = brentq(lambda x: x * np.cos(x) + t / L * np.sin(x), np.pi / 2, np.pi - 1e-9)
assert abs(lowest * t**2 / root**2 - 1) < 1e-3
relaxation = 1 / (D * lowest)
flux = D * c0 / (t + L)                    # nm^-2 s^-1
capture_time = N / flux
assert relaxation < 0.01 * capture_time

# --- Proton drift and quantum spread ---
drift_length = kT / field * 1e9
mass_H = const.m_p + const.m_e
mass_D = const.physical_constants['deuteron mass'][0] + const.m_e
wave_H, wave_D = [const.h / np.sqrt(2 * np.pi * m * const.k * T) * 1e9
                  for m in (mass_H, mass_D)]

print(f"disc radius a = {a:.2f} nm")
print(f"trap density N = {N:.3f} nm^-2 = {N * 1e14:.1e} cm^-2")
print(f"mean spacing 1/sqrt(N) = {spacing:.2f} nm")
print(f"covered area fraction = {np.pi * a**2 * N:.5f}")
print(f"capture factor from hemisphere flux = {disc_factor:.6f} (units D a c)")
print(f"capture factor from cylinder cells = {1 / (isolated_resistance * a):.4f} (units D a c)")
print(f"equivalent oxide thickness L = {L:.2f} nm")
print(f"L, square array = {L_square:.2f} nm")
print(f"square-array reduction coefficient = {square_coefficient:.4f} (units 1/sqrt(N))")
print(f"L, random discs = {L_random:.2f} +- {L_random_error:.2f} nm")
print(f"L, cylinder cell, 100 nm oxide = {access_thick:.2f} nm")
print(f"L, cylinder cell, 2 nm oxide = {access_thin:.2f} nm")
print(f"lattice Green value G_s = {G_site:.6f}")
print(f"site capture factor 1/G_s = {1 / G_site:.4f} (units D l c)")
print(f"disc radius equivalent to one site, hop {hop} nm = {equivalent_radius:.4f} nm")
for length in (0.3, 0.4, 0.5):
    print(f"L, absorbing site, hop {length} nm = {site_length(length):.1f} nm")
print(f"L, bonding rate equal to hop rate = {site_length(hop, 1.0):.0f} nm")
print(f"kT at {T:.0f} K = {kT:.5f} eV")
print(f"hop/bond rate ratio for 0.1 eV extra barrier = {barrier_ratio:.1f}")
print(f"L, 0.1 eV extra barrier = {site_length(hop, barrier_ratio):.0f} nm")
print(f"silicon leak ratio s that equals trap capture = {leak:.5f}")
print(f"oxide thickness t = {t:.0f} nm")
print(f"total resistance length t + L = {t + L:.2f} nm")
print(f"trap share of total resistance = {100 * L / (t + L):.1f} %")
print(f"diffusivity D = {D * 1e-14:.1e} cm^2/s = {D:.1e} nm^2/s")
print(f"top concentration c0 = {c0 * 1e21:.1e} cm^-3 = {c0:.1e} nm^-3")
print(f"hydrogen flux = {flux * 1e14:.3e} cm^-2 s^-1")
print(f"interface/top concentration ratio = {L / (t + L):.4f}")
print(f"time per capture per trap = {capture_time:.2f} s")
print(f"slowest oxide relaxation time = {relaxation:.5f} s")
print(f"pairing radius R = {pair_radius:.2f} nm")
print(f"flux lost to H2 pairing = {100 * pair_loss:.3f} %")
print(f"flux lost to pairing, first order = {100 * first_order:.3f} %")
print(f"proton drift length kT/(eE) at {field * 1e-8:.0f} MV/cm = {drift_length:.3f} nm")
print(f"thermal wavelength of H = {wave_H:.4f} nm")
print(f"thermal wavelength of D = {wave_D:.4f} nm")
print(f"classical D/H flux ratio (mass^-1/2) = {np.sqrt(mass_H / mass_D):.4f}")
print("checks complete")
```

It prints:

```
disc radius a = 0.30 nm
trap density N = 0.010 nm^-2 = 1.0e+12 cm^-2
mean spacing 1/sqrt(N) = 10.00 nm
covered area fraction = 0.00283
capture factor from hemisphere flux = 4.000000 (units D a c)
capture factor from cylinder cells = 3.9987 (units D a c)
equivalent oxide thickness L = 83.33 nm
L, square array = 77.13 nm
square-array reduction coefficient = 0.6207 (units 1/sqrt(N))
L, random discs = 81.88 +- 0.09 nm
L, cylinder cell, 100 nm oxide = 77.12 nm
L, cylinder cell, 2 nm oxide = 75.88 nm
lattice Green value G_s = 0.338795
site capture factor 1/G_s = 2.9516 (units D l c)
disc radius equivalent to one site, hop 0.4 nm = 0.2952 nm
L, absorbing site, hop 0.3 nm = 112.9 nm
L, absorbing site, hop 0.4 nm = 84.7 nm
L, absorbing site, hop 0.5 nm = 67.8 nm
L, bonding rate equal to hop rate = 335 nm
kT at 300 K = 0.02585 eV
hop/bond rate ratio for 0.1 eV extra barrier = 47.9
L, 0.1 eV extra barrier = 12048 nm
silicon leak ratio s that equals trap capture = 0.00480
oxide thickness t = 100 nm
total resistance length t + L = 183.33 nm
trap share of total resistance = 45.5 %
diffusivity D = 1.0e-08 cm^2/s = 1.0e+06 nm^2/s
top concentration c0 = 1.0e+14 cm^-3 = 1.0e-07 nm^-3
hydrogen flux = 5.455e+10 cm^-2 s^-1
interface/top concentration ratio = 0.4545
time per capture per trap = 18.33 s
slowest oxide relaxation time = 0.00229 s
pairing radius R = 0.30 nm
flux lost to H2 pairing = 0.159 %
flux lost to pairing, first order = 0.159 %
proton drift length kT/(eE) at 1 MV/cm = 0.259 nm
thermal wavelength of H = 0.1004 nm
thermal wavelength of D = 0.0710 nm
classical D/H flux ratio (mass^-1/2) = 0.7074
checks complete
```
